# Nonlinear absorption in silicon beyond the two-photon edge

**The argument under review**

A silicon waveguide 1 cm long is to carry intense light at 2.8 µm. The case for it runs as follows. "The gap of silicon is about 1.1 eV and the photon energy is 0.443 eV. Two photons bring 0.886 eV, which is too little, so there is no nonlinear absorption. Without nonlinear absorption no carriers are created, so free-carrier absorption is absent too. The transmission is therefore $e^{-\alpha L}$ at any intensity."

The comparison of energies is correct. The two inferences drawn from it are not, and they are taken in turn below. The gap is a rough value for silicon. The phonon energy, carrier parameters, linear loss and three-photon coefficient are round illustrative inputs, so the losses found here are those of a model guide.

**What the energy comparison establishes**

Silicon has an indirect gap $E_g$: a phonon supplies the crystal momentum that the photons lack. If its energy is $P$, absorption of $N$ photons requires

$$N\hbar\omega\ge E_g+P\quad\text{or}\quad N\hbar\omega\ge E_g-P,$$

for phonon emission and phonon absorption respectively. With $\hbar\omega=hc/\lambda$, the longest usable wavelengths are $\lambda_N=Nhc/(E_g\pm P)$.

For $P=0.05$ eV the two-photon edges lie at 2.16 µm (emission) and 2.36 µm (absorption), on either side of the value 2.25 µm found without the phonon. Two-photon absorption thus has a thermal tail beyond 2.2 µm. The squared oscillator matrix elements are proportional to $\bar n+1$ for emission and $\bar n$ for absorption, where $\bar n=1/(e^{P/k_BT}-1)$. Their ratio is

$$\frac{\bar n}{\bar n+1}=e^{-P/k_BT}\approx0.145$$

at 300 K. This is the phonon weight alone; the ratio of the absorption coefficients also depends on the densities of states.

At 2.8 µm both one-phonon channels are closed to two photons. Three photons, however, bring 1.33 eV, more than the 1.15 eV needed even with phonon emission. The three-photon edges lie at 3.23 and 3.54 µm. The argument stopped counting at two.

**Why closing one order leaves the next open**

One might still suspect that a three-photon transition needs a real two-photon transition as its first stage. A minimal model shows that it does not. Take a ground state of amplitude $c_g$ and an excited level of energy $E$ and amplitude $c_e$, driven by $f=A\cos\omega t$ with slowly varying $A$:

$$i\hbar\dot c_g=\mu f c_e,\qquad i\hbar\dot c_e=(E+Df)c_e+\mu f c_g.$$

Here $\mu$ couples the two states and $D$ is the shift of the excited level per unit field. For weak excitation set $c_g=1$, which keeps first order in $\mu$. The shift is removed by writing

$$c_e=b\,e^{-iEt/\hbar-ig\sin\omega t},\qquad g=\frac{DA}{\hbar\omega},$$

which leaves

$$i\hbar\dot b=\mu A\cos\omega t\;e^{ig\sin\omega t}e^{iEt/\hbar}.$$

The Jacobi–Anger expansion, with $\theta=\omega t$, is

$$e^{ig\sin\theta}=\sum_N(-1)^NJ_N(g)e^{-iN\theta}.$$

Differentiating with respect to $\theta$ and dividing by $ig$ gives

$$\cos\theta\,e^{ig\sin\theta}=\sum_N(-1)^{N+1}\frac{N}{g}J_N(g)e^{-iN\theta}.$$

The term in $e^{-iN\omega t}$ is resonant when $E=N\hbar\omega$. Apart from its sign, which does not affect the probability, its coupling is

$$M_N=\mu A\frac{N}{g}J_N(g)=\frac{\mu N\hbar\omega}{D}J_N\!\left(\frac{DA}{\hbar\omega}\right).$$

After the pulse, $|b|=\hbar^{-1}\left|\int M_N e^{i(E-N\hbar\omega)t/\hbar}dt\right|$. Square this and integrate over $E$, extending the range to all energies because the resonance is narrow and lies well above the gap. The energy integral of $e^{iE(t-t')/\hbar}$ is $2\pi\hbar\,\delta(t-t')$, so

$$\int|b|^2dE=\frac{2\pi}{\hbar}\int M_N^2\,dt.$$

For small $g$, $J_N(g)\approx(g/2)^N/N!$. Then $M_N\propto A^N$, and the excitation varies as $A^{2N}\propto I^N$. No lower order has to be resonant.

The Schrödinger equation was also integrated directly, without the first-order assumption, for levels between 1 and 1.4 times the gap. With a photon energy of 0.4 gap, two photons fall short and three suffice. The yield then grew with intensity to the power 2.995, and the mean absorbed energy was 1.199 gap, close to three photons. At 0.6 gap the exponent was 1.997; at 0.29 gap, where three photons also fall short, it was 3.993. The yields agreed with the formula within the 3% tolerance of the test. The exponents lie just below integers because the next factor in the Bessel series, $1-g^2/[4(N+1)]$, falls as the field grows.

The model shows how an $N$-photon transition can occur without a real lower-order one. Its level shift is an input, not derived from the bands of silicon. For two levels of definite parity $D=0$, and $M_N$ vanishes for $N\ge2$. Two-photon excitation then disappears, while three-photon excitation remains at higher order in $\mu$, again as $I^3$ and again without a real two-photon stage. Silicon has a centre of inversion and needs a phonon, so the route through $D$ should not be read as the mechanism acting in it. Nor does the model predict the strength of three-photon absorption in silicon, which enters below as a coefficient $\gamma$.

**Carriers return with the third photon**

Let $I$ be the intensity inside the silicon. Three-photon absorption alone gives $-dI/dz=\gamma I^3$, which is also the power absorbed per unit volume. Each pair costs three photons, so the density $N_p$ of generated pairs obeys

$$\frac{dN_p}{dt}=\frac{\gamma I^3}{3\hbar\omega}-\frac{N_p}{\tau},$$

with $\tau$ the carrier lifetime. The second inference of the argument fails here: carriers are created at 2.8 µm.

How strongly they absorb follows from the motion of a carrier of mass $m$ and scattering time $\tau_s$ in a field $E_0\cos\omega t$:

$$\dot v+\frac{v}{\tau_s}=\frac{eE_0}{m}\cos\omega t.$$

Insert $v=a\cos\omega t+b\sin\omega t$. The sine terms give $b=a\omega\tau_s$. The cosine terms give $b\omega+a/\tau_s=eE_0/m$, hence

$$a=\frac{eE_0\tau_s}{m(1+\omega^2\tau_s^2)}.$$

Only the part of $v$ in phase with the force absorbs on average, with mean power $eE_0a/2$. Dividing by $I=nc\varepsilon_0E_0^2/2$, where $n$ is the refractive index, gives the cross section of one carrier:

$$\sigma_c=\frac{e^2\tau_s}{nc\varepsilon_0m(1+\omega^2\tau_s^2)}.$$

For $\omega\tau_s\gg1$ and constant $n$, $m$ and $\tau_s$, this grows as $\lambda^2$. Moving to longer waves therefore makes each carrier more absorbing in this model: the cross section at 2.8 µm is 3.26 times that at 1.55 µm. The growth becomes slower than $\lambda^2$ when $\omega\tau_s$ is no longer large, and the cross section levels off for $\omega\tau_s\ll1$. A constant $\tau_s$ is a classical assumption, safe for $\hbar\omega\ll k_BT$, whereas here $\hbar\omega\approx17k_BT$. The true power of $\lambda$ then depends on the scattering mechanism, and for acoustic phonons it is below two, so the factor 3.26 belongs to the model only.

With $n=3.4$, $m=0.2$ electron masses and $\tau_s=50$ fs for both electron and hole, the cross section of a pair is $\sigma=2\sigma_c=1.38\times10^{-21}$ m². At 1.55 µm the same inputs give $4.2\times10^{-22}$ m², about a third of the value commonly quoted for silicon, so carrier losses in a real guide may be several times those found below. Carriers from doping absorb even in weak light. A density equivalent to $10^{21}$ pairs per m³ contributes 1.38 m⁻¹, which is counted within the total linear loss $\alpha=20$ m⁻¹. That part is residual free-carrier absorption, but it is not nonlinear.

**First case: light lasting much longer than the lifetime**

In the steady state $N_p=\tau\gamma I^3/(3\hbar\omega)$, and propagation follows

$$\frac{dI}{dz}=-\alpha I-\gamma I^3-\frac{\sigma\tau\gamma}{3\hbar\omega}I^4.$$

The ratio of the last term to the direct three-photon term is

$$\frac{\sigma N_pI}{\gamma I^3}=\frac{\sigma\tau I}{3\hbar\omega}=\frac{I}{I_x},\qquad I_x=\frac{3\hbar\omega}{\sigma\tau}.$$

The coefficient $\gamma$ cancels, since it sets both losses. With $\hbar\omega=7.09\times10^{-20}$ J and $\tau=1$ ns,

$$I_x=\frac{3(7.09\times10^{-20})}{(1.38\times10^{-21})(10^{-9})}\approx1.54\times10^{11}\ \text{W/m}^2,$$

or 0.0154 GW/cm². This intensity marks equality of the two nonlinear losses, not the onset of appreciable loss. For $\gamma=2\times10^{-26}$ m³/W², each is then only about $5\times10^{-4}$ m⁻¹.

At $I=5\times10^{12}$ W/m² the direct loss is $\gamma I^2=0.5$ m⁻¹. The pair density is $1.17\times10^{22}$ m⁻³, so the carriers add $\sigma N_p=16.2$ m⁻¹, about 32 times more and comparable with the linear loss.

For the transmission, first omit the generated carriers. Put $u=I^{-2}$; then $du/dz=-2I^{-3}\,dI/dz=2\alpha u+2\gamma$. Its solution is $u+\gamma/\alpha=(u_0+\gamma/\alpha)e^{2\alpha z}$, and inversion gives

$$I(z)^2=\frac{I_0^2e^{-2\alpha z}}{1+(\gamma I_0^2/\alpha)(1-e^{-2\alpha z})}.$$

Over 1 cm, $e^{-\alpha L}=0.819$. The denominator is $1+0.025\times0.330=1.008$, which lowers the transmission to 0.815. Numerical integration with the generated carriers gives 0.736. An estimate that included three-photon absorption but ignored its carriers would miss most of the nonlinear loss.

**Second case: a pulse much shorter than the lifetime**

Recombination during the pulse is now negligible, and light at time $t$ meets the carriers made earlier. The energy they absorb per unit volume at the entrance is $\sigma\gamma Q/(3\hbar\omega)$, with

$$Q=\int_{-\infty}^{\infty}dt\,I(t)\int_{-\infty}^{t}dt'\,I(t')^3.$$

For a pulse symmetric in time, reversing both time variables leaves the integrand unchanged and turns the region $t'<t$ into $t'>t$. The two regions therefore contribute equally. Together they give $F\int I^3dt$, where $F=\int I\,dt$ is the fluence, so $Q=(F/2)\int I^3dt$. Dividing by the direct three-photon loss $\gamma\int I^3dt$,

$$\frac{\text{carrier loss}}{\text{three-photon loss}}=\frac{\sigma F}{6\hbar\omega}.$$

Symmetry matters: for $I\propto te^{-t}$ (dimensionless $t\ge0$), whose slow tail passes through carriers made near the peak, the factor 1/2 in $Q$ becomes 0.633.

A Gaussian pulse of 1 ps full width at half maximum and peak intensity $5\times10^{13}$ W/m² has $F=53.2$ J/m². The ratio is

$$\frac{(1.38\times10^{-21})(53.2)}{6(7.09\times10^{-20})}\approx0.17,$$

and it would reach one at 309 J/m². Of the two nonlinear losses, direct absorption is now the larger, with 50 m⁻¹ at the peak. The transmitted fraction of the pulse energy is 0.684 with three-photon absorption and 0.669 when the carriers are added.

The carriers outlast the pulse. At the entrance it leaves $7.2\times10^{21}$ pairs per m³, so light arriving just afterwards meets an extra loss $\sigma N_p\approx10$ m⁻¹ there, falling to about a quarter of that at the exit, however weak that light is. The single-pulse result therefore holds for a pulse train only if the carriers left by all earlier pulses add negligible loss.

**What the argument can claim**

At 2.8 µm the guide is free of one-phonon-assisted two-photon absorption. Its transmission stays close to $e^{-\alpha L}$ when $\gamma I^2L$ and $\sigma N_pL$, taken at the entrance with $N_p$ the generated pairs, are both much smaller than one. Moving just past the three-photon edge would not restore the original claim: four photons can still bridge the gap there, though the model gives no rate for silicon, and doping carriers still absorb.

In principle, the way the transmission varies with intensity distinguishes the two nonlinear losses. For a uniform, steady beam with negligible generated-carrier loss, the formula above gives, with $T=I(L)/I_0$,

$$\frac{1}{T^2}=e^{2\alpha L}+\frac{\gamma I_0^2}{\alpha}\left(e^{2\alpha L}-1\right),$$

a straight line in $I_0^2$. Loss from generated carriers adds a term to the propagation equation that rises one power of intensity faster, and so bends the line upwards. At very high intensity the output intensity approaches a limit, and the plot becomes straight again with a steeper slope. A straight stretch by itself therefore does not show that carrier loss is negligible; the bend must be looked for from low intensity upwards. In the steady example above the straight part is too faint to use: even at $I_x$, where the two nonlinear losses are equal at the entrance, each lowers the transmission over 1 cm by a fraction below $5\times10^{-6}$. A much shorter carrier lifetime would raise $I_x$ and make the straight part easier to see. For a guided mode of fixed shape, the nonlinear loss must be averaged over the mode profile at each $z$; averaging only the final formula is not equivalent. The carrier term needs more than this. Within one lifetime the carriers diffuse over $\sqrt{k_BT\tau_s\tau/m}\approx1$ µm, so in a core of that size $N_p$ is nearly uniform and does not follow the local $I^3$. Diffraction, dispersion, heating, defect absorption and multiphonon tails are left out here and would need separate checks. The numerical output gives the values for both cases.

## Numbers as computed

```
Rough silicon gap: 1.1 eV
Model phonon energy: 0.05 eV
Temperature: 300 K
Wavelength: 2.8 um
Photon energy: 0.4428 eV
Two-photon energy: 0.8856 eV
Three-photon energy: 1.3284 eV
2-photon edge, phonon ignored: 2.2543 um
2-photon edge, phonon emitted: 2.1562 um
2-photon edge, phonon absorbed: 2.3616 um
3-photon edge, phonon ignored: 3.3814 um
3-photon edge, phonon emitted: 3.2344 um
3-photon edge, phonon absorbed: 3.5424 um
Phonon absorption/emission weight: 0.14456
Model photon energy, order 2: 0.6 gap
Model intensity exponent, order 2: 1.9973
Model absorbed energy, order 2: 1.1995 gap
Model photon energy, order 3: 0.4 gap
Model intensity exponent, order 3: 2.9952
Model absorbed energy, order 3: 1.1986 gap
Model photon energy, order 4: 0.29 gap
Model intensity exponent, order 4: 3.9925
Model absorbed energy, order 4: 1.1571 gap
Refractive index: 3.4
Carrier mass / electron mass: 0.2
Scattering time: 50 fs
Pair cross section: 1.3786e-21 m^2
Cross section ratio, 2.8/1.55 um: 3.2613
Three-photon coefficient: 2e-26 m^3/W^2
Carrier lifetime: 1 ns
Total linear loss: 20 1/m
Guide length: 1 cm
Doping carrier-pair equivalent: 1e+21 1/m^3
Doping loss within linear total: 1.3786 1/m
Steady intensity: 5e+12 W/m^2
Steady pair density: 1.1746e+22 1/m^3
Steady direct three-photon loss: 0.5 1/m
Steady generated-carrier loss: 16.194 1/m
Steady loss ratio: 32.387
Crossover intensity: 1.5438e+11 W/m^2
Linear transmission: 0.81873
Steady transmission, with 3PA: 0.81538
Steady transmission, with 3PA and carriers: 0.73566
Pulse peak intensity: 5e+13 W/m^2
Pulse full width at half maximum: 1 ps
Pulse fluence: 53.223 J/m^2
Pulse peak direct three-photon loss: 50 1/m
Pulse final pair density at entrance: 7.2189e+21 1/m^3
Pulse carrier/direct energy-loss ratio: 0.17238
Pulse crossover fluence: 308.76 J/m^2
Asymmetric-pulse factor replacing 1/2: 0.63281
Pulse transmission, with 3PA: 0.6838
Pulse transmission, with 3PA and carriers: 0.66936
```
